# Oscillatory magnetostriction and the stress derivative of an extremal Fermi-surface area: a numerical check

```python
"""Oscillatory magnetostriction of one extremal orbit.

Result under test:  strain_osc = - M_osc * B * d ln F / d stress,
to leading order in B/(2 pi F).
  F      : quantum-oscillation frequency, hbar*(extremal area)/(2 pi e), tesla
  M_osc  : oscillating magnetization along B, A/m
  stress : conjugate to the strain, tension positive, Pa
The derivative of F is taken at fixed electron number (neutrality).
Model: one ellipsoidal electron pocket with Landau levels, compensated by
heavy holes without Landau levels. Energies are per undeformed volume.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import e, h as planck, hbar, k as k_B, m_e, mu_0
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

GPA = 1e9
MEV = 1e-3 * e
MASS_C, MASS_Z, MASS_HOLE = 0.10, 0.50, 0.60     # units of m_e
OVERLAP = 150 * MEV                            # hole edge above electron edge
RATE_C, RATE_Z, RATE_OVERLAP = 0.05 / GPA, 0.02 / GPA, 0.10 / GPA
YOUNG, POISSON = 60 * GPA, 0.30
RATE_VOLUME = (1 - 2 * POISSON) / YOUNG
TEMPERATURE, TEMPERATURE_2 = 4.2, 10.0          # K
B_MAX, PERIODS = 8.0, 4
EDGE_MASS, GAP, RATE_GAP = 0.03, 100 * MEV, -0.10 / GPA  # nonparabolic test
DINGLE = 2.0                                   # K, assumed for an estimate
STEP_B, STEP_S, STEP_Y = 1e-3, 1e-3 * GPA, 0.02
DENSITY_FACTOR = 2 * np.sqrt(2) / (3 * np.pi**2) / hbar**3


def masses(stress):
    return (MASS_C * m_e * np.exp(RATE_C * stress),
            MASS_Z * m_e * np.exp(RATE_Z * stress))


def overlap(stress):
    return OVERLAP * np.exp(RATE_OVERLAP * stress)


@lru_cache(maxsize=None)
def fermi_energy(stress):
    """Zero-field, zero-temperature neutrality: equal carrier volumes."""
    mc, mz = masses(stress)

    def imbalance(x):
        return (mc * np.sqrt(mz) * x**1.5
                - (MASS_HOLE * m_e * (1 - x))**1.5) / m_e**1.5
    return overlap(stress) * brentq(imbalance, 0.0, 1.0, xtol=1e-15)


def frequency(stress):
    area = np.pi * 2 * masses(stress)[0] * fermi_energy(stress) / hbar**2
    return hbar * area / (2 * np.pi * e)


def landau_potential(mu, B, stress, T, edge_mass=None):
    """Grand potential by explicit sum over levels and momentum along B.
    With edge_mass given, the band obeys E(1+E/gap) = parabolic energy."""
    kT = k_B * T
    mc, mz = masses(stress)
    gap = GAP * np.exp(RATE_GAP * stress)
    top = mu + 45 * kT
    if edge_mass is not None:
        mc = mc * edge_mass / MASS_C
        top = top * (1 + top / gap)
    spacing = hbar * e * B / mc
    y = np.arange(0.0, np.sqrt(top / kT) + STEP_Y, STEP_Y)
    weight = np.full(y.size, 2 * STEP_Y)
    weight[0] = STEP_Y
    n = np.arange(int(top / spacing) + 2)
    energy = (spacing / kT) * (n + 0.5)[:, None] + y**2
    if edge_mass is not None:
        energy = 2 * energy / (1 + np.sqrt(1 + 4 * energy * kT / gap))
    total = (np.logaddexp(0.0, mu / kT - energy) @ weight).sum()
    line_density = np.sqrt(2 * mz * kT) / hbar / (2 * np.pi)
    volume = 1 + RATE_VOLUME * stress
    return -volume * 2 * e * B / planck * line_density * kT * total


def smooth_potential(mu, B, stress, T):
    """Non-oscillating part: midpoint-sum expansion at the band edge."""
    mc, mz = masses(stress)
    w = hbar * e * B / mc
    t = k_B * T / mu
    bracket = (0.4 * mu**2.5 * (1 + 5 * np.pi**2 / 8 * t**2)
               - w**2 * np.sqrt(mu) / 16 - 7 * w**4 / 15360 * mu**-1.5)
    volume = 1 + RATE_VOLUME * stress
    return -volume * DENSITY_FACTOR * mc * np.sqrt(mz) * bracket


def hole_potential(xi, stress, T):
    t = k_B * T / xi
    volume = 1 + RATE_VOLUME * stress
    return (-volume * DENSITY_FACTOR * (MASS_HOLE * m_e)**1.5
            * 0.4 * xi**2.5 * (1 + 5 * np.pi**2 / 8 * t**2))


def neutral_energy(electron_potential, B, stress, T):
    """Free energy at fixed neutrality: stationary value over mu."""
    def total(m):
        return (electron_potential(m, B, stress, T)
                + hole_potential(overlap(stress) - m, stress, T))
    mu = fermi_energy(stress)
    d = 2e-4 * mu
    for _ in range(2):
        low, mid, high = total(mu - d), total(mu), total(mu + d)
        mu -= d * (high - low) / (2 * (high - 2 * mid + low))
    return total(mu), mu


def neutral_oscillation(B, stress, T):
    return (neutral_energy(landau_potential, B, stress, T)[0]
            - neutral_energy(smooth_potential, B, stress, T)[0])


def field_grid(freq, points):
    return 1 / (1 / B_MAX + PERIODS / freq * np.arange(points) / points)


def measured_curves(energy, fields):
    """Magnetization and strain as numerical derivatives of an energy."""
    M = np.array([-(energy(B + STEP_B, 0.0) - energy(B - STEP_B, 0.0))
                  / (2 * STEP_B) for B in fields])
    strain = np.array([-(energy(B, STEP_S) - energy(B, -STEP_S))
                       / (2 * STEP_S) for B in fields])
    return M, strain


def extracted_slope(M, strain, fields):
    x = -M * fields
    return (x @ strain) / (x @ x)


def rms(values):
    return np.sqrt(np.mean(np.asarray(values)**2))


# Symbolic check of the remainder for any slowly varying amplitude
b, s, r, phi = sp.symbols("b s r phi", positive=True)
amp, freq_s = sp.Function("a")(b, s), sp.Function("F")(s)
wave = sp.cos(2 * sp.pi * r * freq_s / b + phi)
G = amp * wave
log_slope = sp.diff(freq_s, s) / freq_s
remainder = -sp.diff(G, s) - sp.diff(G, b) * b * log_slope
expected = -wave * (sp.diff(amp, s) + b * sp.diff(amp, b) * log_slope)
assert sp.simplify(sp.expand(remainder - expected)) == 0

# Stress derivative of the zero-field Fermi surface at fixed neutrality
F0, mu0 = frequency(0.0), fermi_energy(0.0)
slope_F = np.log(frequency(STEP_S) / frequency(-STEP_S)) / (2 * STEP_S)
mass_dos = (MASS_C**2 * MASS_Z)**(1 / 3)
slope_formula = (RATE_C + RATE_OVERLAP - mass_dos / (mass_dos + MASS_HOLE)
                 * (2 * RATE_C + RATE_Z) / 3)
assert abs(slope_formula / slope_F - 1) < 1e-6

# Synthetic data at fixed neutrality, and extraction from the data alone
fields = field_grid(F0, 96)
M, strain = measured_curves(
    lambda B, st: neutral_oscillation(B, st, TEMPERATURE), fields)
slope_data = extracted_slope(M, strain, fields)
assert abs(slope_data / slope_F - 1) < 0.01

# Same extraction at another temperature: thermal damping must cancel
fields_2 = field_grid(F0, 48)
M_2, strain_2 = measured_curves(
    lambda B, st: neutral_oscillation(B, st, TEMPERATURE_2), fields_2)
slope_data_2 = extracted_slope(M_2, strain_2, fields_2)
assert abs(slope_data_2 / slope_F - 1) < 0.01
assert rms(M_2) < 0.8 * rms(M)


# Fermi energy frozen above the band edge: another derivative appears
def frozen_oscillation(B, stress):
    return (landau_potential(mu0, B, stress, TEMPERATURE)
            - smooth_potential(mu0, B, stress, TEMPERATURE))


M_f, strain_f = measured_curves(frozen_oscillation, fields_2)
slope_frozen = extracted_slope(M_f, strain_f, fields_2)
assert abs(slope_frozen / RATE_C - 1) < 0.01
assert abs(slope_frozen / slope_F - 1) > 0.3

# Harmonic formula against the explicit Landau-level sum
harmonic = np.arange(1, 21)[:, None]
mc0, mz0 = masses(0.0)
spacing = hbar * e * fields / mc0
X = 2 * np.pi**2 * harmonic * k_B * TEMPERATURE / spacing
harmonics = (DENSITY_FACTOR * mc0 * np.sqrt(mz0) * 2 * gamma_function(2.5)
             * (-1.0)**harmonic * (spacing / (2 * np.pi * harmonic))**2.5
             * np.cos(2 * np.pi * harmonic * F0 / fields - np.pi / 4)
             * X / np.sinh(X))
omega_sum = np.array([frozen_oscillation(B, 0.0) for B in fields])
harmonic_error = (np.max(np.abs(omega_sum - harmonics.sum(axis=0)))
                  / np.max(np.abs(omega_sum)))
assert harmonic_error < 1e-3

# Remainder of the relation against its derived form
x_coth = X / np.tanh(X)
amp_stress = (RATE_VOLUME + 0.5 * RATE_Z - 1.5 * RATE_C
              + (1 - x_coth) * RATE_C)
amp_field = 2.5 + x_coth - 1
left_over = strain + M * fields * slope_F
predicted = -(harmonics * (amp_stress + slope_F * amp_field)).sum(axis=0)
remainder_error = rms(left_over - predicted) / rms(left_over)
assert remainder_error < 0.10

# Second-order energy and chemical-potential oscillation at fixed number
density = DENSITY_FACTOR * mc0 * np.sqrt(mz0) * mu0**1.5
dos = 1.5 * density * (1 / mu0 + 1 / (OVERLAP - mu0))
second, second_formula, mu_shift = [], [], []
for B in fields[::3]:
    full, mu_full = neutral_energy(landau_potential, B, 0.0, TEMPERATURE)
    base, mu_base = neutral_energy(smooth_potential, B, 0.0, TEMPERATURE)
    d = 2e-4 * mu0
    osc = [landau_potential(m, B, 0.0, TEMPERATURE)
           - smooth_potential(m, B, 0.0, TEMPERATURE)
           for m in (mu_base - d, mu_base, mu_base + d)]
    second.append(full - base - osc[1])
    second_formula.append(((osc[2] - osc[0]) / (2 * d))**2 / (2 * dos))
    mu_shift.append(mu_full - mu_base)
second, second_formula = np.array(second), np.array(second_formula)
assert rms(second - second_formula) < 0.15 * rms(second)


# Nonparabolic pocket; smooth part from sums at small, thermally damped fields
@lru_cache(maxsize=None)
def smooth_coefficients(stress):
    b1, b2 = 0.35, 0.175
    p1, p2 = (landau_potential(mu0, x, stress, TEMPERATURE, EDGE_MASS)
              for x in (b1, b2))
    curvature = (p1 - p2) / (b1**2 - b2**2)
    return p1 - curvature * b1**2, curvature


def nonparabolic_oscillation(B, stress):
    constant, curvature = smooth_coefficients(stress)
    return (landau_potential(mu0, B, stress, TEMPERATURE, EDGE_MASS)
            - constant - curvature * B**2)


def nonparabolic_frequency(stress):
    gap = GAP * np.exp(RATE_GAP * stress)
    mass = EDGE_MASS * m_e * np.exp(RATE_C * stress)
    return mass * mu0 * (1 + mu0 / gap) / (hbar * e)


F_np = nonparabolic_frequency(0.0)
slope_np = np.log(nonparabolic_frequency(STEP_S)
                  / nonparabolic_frequency(-STEP_S)) / (2 * STEP_S)
fields_np = field_grid(F_np, 48)
M_np, strain_np = measured_curves(nonparabolic_oscillation, fields_np)
slope_np_data = extracted_slope(M_np, strain_np, fields_np)
assert abs(slope_np_data / slope_np - 1) < 0.015

# Sizes of neglected effects for the numbers of the example
interaction = mu_0 * np.max(np.abs(np.gradient(M, fields)))
thermal = 2 * np.pi**2 * k_B * TEMPERATURE * m_e / (hbar * e * B_MAX)
x_e, x_h = thermal * MASS_C, thermal * MASS_HOLE
F_hole = MASS_HOLE * m_e * (OVERLAP - mu0) / (hbar * e)
hole_ratio = (MASS_HOLE**-1 / (MASS_C**-1.5 * MASS_Z**0.5) * F_hole / F0
              * (x_h / np.sinh(x_h)) / (x_e / np.sinh(x_e)))
spin_factor = np.cos(np.pi * MASS_C)
dingle_factor = np.exp(-x_e * DINGLE / TEMPERATURE)
breakdown_field = mc0 * GAP**2 / (hbar * e * mu0)
peak = int(np.argmax(np.abs(M)))
peak_ratio = -strain[peak] / (M[peak] * fields[peak])

print(f"Electron masses: cyclotron {MASS_C:.2f}, along B {MASS_Z:.2f} m_e")
print(f"Hole mass: {MASS_HOLE:.2f} m_e; band overlap: {OVERLAP/MEV:.0f} meV")
print(f"d ln(cyclotron mass)/d stress: {RATE_C*GPA:.3f} per GPa")
print(f"d ln(mass along B)/d stress: {RATE_Z*GPA:.3f} per GPa")
print(f"d ln(overlap)/d stress: {RATE_OVERLAP*GPA:.3f} per GPa")
print(f"Young modulus: {YOUNG/GPA:.0f} GPa; Poisson ratio: {POISSON:.2f}")
print(f"Temperature: {TEMPERATURE:.1f} K")
print(f"Field window: {fields.min():.3f} to {fields.max():.3f} T")
print(f"Electron Fermi energy: {mu0/MEV:.2f} meV")
print(f"Electron density: {density*1e-6:.3e} cm^-3")
print(f"Frequency F: {F0:.2f} T")
print(f"Extremal area: {2*np.pi*e*F0/hbar*1e-18:.4f} nm^-2")
print(f"Largest |M_osc|: {abs(M[peak]):.2f} A/m at {fields[peak]:.3f} T")
print(f"M_osc there: {M[peak]:.2f} A/m")
print(f"Strain there: {strain[peak]:.3e}")
print(f"-strain/(M B) there: {peak_ratio*GPA:.4f} per GPa")
print(f"Largest |strain_osc|: {np.max(np.abs(strain)):.3e}")
print(f"d lnF/d stress, Fermi surface: {slope_F*GPA:.5f} per GPa")
print(f"d lnF/d stress, from curves: {slope_data*GPA:.5f} per GPa")
print(f"Same from curves at {TEMPERATURE_2:.0f} K: "
      f"{slope_data_2*GPA:.5f} per GPa")
print(f"rms M_osc at the two temperatures: {rms(M):.2f}, {rms(M_2):.2f} A/m")
print(f"Slope with Fermi energy frozen: {slope_frozen*GPA:.5f} per GPa")
print(f"dA/d stress from curves: "
      f"{2*np.pi*e*F0/hbar*1e-18*slope_data*GPA:.5f} nm^-2 per GPa")
print(f"Harmonic formula, largest relative error: {harmonic_error:.1e}")
print(f"Remainder/strain, rms ratio: {rms(left_over)/rms(strain):.4f}")
print(f"Remainder formula, relative rms error: {remainder_error:.4f}")
print(f"Second-order energy/first-order, rms ratio: "
      f"{rms(second)/rms(omega_sum):.4f}")
print(f"Largest chemical-potential shift at sampled fields: "
      f"{np.max(np.abs(mu_shift))/MEV:.4f} meV")
print(f"Landau spacing at {B_MAX:.0f} T: {hbar*e*B_MAX/mc0/MEV:.2f} meV")
print(f"Nonparabolic test: F = {F_np:.2f} T, gap = {GAP/MEV:.0f} meV")
print(f"Nonparabolic slope, Fermi surface: {slope_np*GPA:.5f} per GPa")
print(f"Nonparabolic slope, from curves: {slope_np_data*GPA:.5f} per GPa")
print(f"Fermi-level/band-edge mass, two-band: {1+2*mu0/GAP:.2f}")
print(f"Magnetic interaction mu0|dM/dB|: {interaction:.2e}")
print(f"Hole frequency: {F_hole:.1f} T")
print(f"Hole/electron M amplitude at {B_MAX:.0f} T: {hole_ratio:.4f}")
print(f"Spin factor for g = 2: {spin_factor:.3f}")
print(f"Scattering factor, Dingle {DINGLE:.0f} K, {B_MAX:.0f} T: "
      f"{dingle_factor:.3f}")
print(f"Breakdown field, rough: {breakdown_field:.0f} T")
print(f"Breakdown probability at {B_MAX:.0f} T: "
      f"{np.exp(-breakdown_field/B_MAX):.1e}")
print(f"Thermal/Fermi energy: {k_B*TEMPERATURE/mu0:.2e}")
print(f"Shape-effect strain mu0 M^2/Young: {mu_0*M[peak]**2/YOUNG:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Electron masses: cyclotron 0.10, along B 0.50 m_e
Hole mass: 0.60 m_e; band overlap: 150 meV
d ln(cyclotron mass)/d stress: 0.050 per GPa
d ln(mass along B)/d stress: 0.020 per GPa
d ln(overlap)/d stress: 0.100 per GPa
Young modulus: 60 GPa; Poisson ratio: 0.30
Temperature: 4.2 K
Field window: 6.088 to 8.000 T
Electron Fermi energy: 116.73 meV
Electron density: 1.281e+19 cm^-3
Frequency F: 100.83 T
Extremal area: 0.9625 nm^-2
Largest |M_osc|: 124.86 A/m at 7.504 T
M_osc there: 124.86 A/m
Strain there: -1.333e-07
-strain/(M B) there: 0.1423 per GPa
Largest |strain_osc|: 1.333e-07
d lnF/d stress, Fermi surface: 0.14113 per GPa
d lnF/d stress, from curves: 0.14089 per GPa
Same from curves at 10 K: 0.14076 per GPa
rms M_osc at the two temperatures: 67.47, 38.83 A/m
Slope with Fermi energy frozen: 0.04995 per GPa
dA/d stress from curves: 0.13561 nm^-2 per GPa
Harmonic formula, largest relative error: 3.1e-05
Remainder/strain, rms ratio: 0.0251
Remainder formula, relative rms error: 0.0221
Second-order energy/first-order, rms ratio: 0.0173
Largest chemical-potential shift at sampled fields: 0.0583 meV
Landau spacing at 8 T: 9.26 meV
Nonparabolic test: F = 65.56 T, gap = 100 meV
Nonparabolic slope, Fermi surface: 0.10386 per GPa
Nonparabolic slope, from curves: 0.10358 per GPa
Fermi-level/band-edge mass, two-band: 3.33
Magnetic interaction mu0|dM/dB|: 2.78e-03
Hole frequency: 172.4 T
Hole/electron M amplitude at 8 T: 0.0127
Spin factor for g = 2: 0.951
Scattering factor, Dingle 2 K, 8 T: 0.693
Breakdown field, rough: 74 T
Breakdown probability at 8 T: 9.6e-05
Thermal/Fermi energy: 3.10e-03
Shape-effect strain mu0 M^2/Young: 3.3e-13
ALL CHECKS PASSED
```
